# Copper film thickness from x-ray reflectivity minima, with refraction included

## The problem

A thin copper seed film on silicon is measured by x-ray reflectivity before it enters a plating bath. The wavelength is $\lambda=0.15406$ nm, and the angle $\theta$ is measured from the surface, not from its normal. Ten successive minima of the reflected intensity are found at

$$
\begin{aligned}
\theta=\;&0.478^\circ,\ 0.532^\circ,\ 0.594^\circ,\ 0.662^\circ,\ 0.735^\circ,\\
&0.810^\circ,\ 0.888^\circ,\ 0.968^\circ,\ 1.049^\circ,\ 1.131^\circ .
\end{aligned}
$$

Minima may have been missed at smaller angles, so the order of the first one is unknown. Copper is denser than silicon. Find the film thickness $d$ and the critical angle $\theta_c$ of the copper.

The angles are synthetic. They were computed for a model film of known thickness and rounded to $0.001^\circ$, so the answer can be compared with the truth at the end.

## A tempting solution

One wave reflects from the top of the film and another from the bottom. The second travels further by $2d\sin\theta$, so neighbouring minima should differ by one wavelength in this path:

$$
2d\,(\sin\theta_{j+1}-\sin\theta_j)=\lambda
\quad\Longrightarrow\quad
d=\frac{\lambda}{2(\sin\theta_{j+1}-\sin\theta_j)} .
$$

No order is needed. To reduce reading errors, one uses all nine intervals at once:

$$
d=\frac{9\times0.15406\ \text{nm}}{2\,(0.019738-0.008343)}\approx 60.8\ \text{nm}.
$$

The data themselves contradict this result. The first pair of minima alone gives 81.7 nm, and the last pair gives 53.8 nm. A film has one thickness, and a rounding of $0.001^\circ$ cannot produce such a spread when the fringes are more than $0.05^\circ$ apart.

## Where the fault lies

The path $2d\sin\theta$ uses the direction and wavelength of the beam in air. The phase between the two reflections is collected inside the copper, where the refractive index is slightly below one. The beam is bent towards the surface, and the wave vector component normal to the film is reduced. The index differs from one by only a few parts in $10^5$, but $\sin^2\theta$ is itself of order $10^{-4}$ here, so the correction is large.

Let $k=2\pi/\lambda$, and write the index as $n=1-\delta+i\beta$, with time factor $e^{-i\omega t}$, so that positive $\beta$ means absorption. The component along the surface, $k\cos\theta$, is the same in every layer, because the fields must match at all points of a flat interface. The normal component $k_1$ in the film therefore obeys

$$
k_1^2=n^2k^2-k^2\cos^2\theta .
$$

Squaring the index gives $n^2=1-2\delta+2i\beta$ plus terms of second order in $\delta$ and $\beta$, which are dropped. With $1-\cos^2\theta=\sin^2\theta$,

$$
k_1=k\sqrt{\sin^2\theta-2\delta+2i\beta}.
$$

Without absorption, $k_1$ becomes imaginary when $\sin^2\theta<2\delta$. The critical angle is thus given by $\sin^2\theta_c=2\delta$. The tempting solution replaced $k_1$ by $k\sin\theta$, which amounts to setting $\delta=0$.

## The correct fringe condition

The spacing depends on $k_1$, but whether a given phase produces a minimum or a maximum depends on the signs of the two reflections. These follow from the boundary conditions.

Let $z$ point into the sample, with the film between $z=0$ and $z=d$. Let $k_0=k\sin\theta$ and $k_2$ be the normal components in air and silicon. For an electric field parallel to the surface, the field is

$$
\begin{aligned}
&e^{ik_0z}+r\,e^{-ik_0z} &&\text{in air},\\
&A\,e^{ik_1z}+B\,e^{-ik_1z} &&\text{in copper},\\
&C\,e^{ik_2(z-d)} &&\text{in silicon}.
\end{aligned}
$$

The field and its slope are continuous. At $z=d$ this means

$$
Ae^{ik_1d}+Be^{-ik_1d}=C,\qquad
k_1\left(Ae^{ik_1d}-Be^{-ik_1d}\right)=k_2C .
$$

Inserting the first equation into the second and collecting terms gives $(k_1-k_2)Ae^{ik_1d}=(k_1+k_2)Be^{-ik_1d}$, hence

$$
\frac BA=r_{12}\,e^{2ik_1d},\qquad r_{ij}=\frac{k_i-k_j}{k_i+k_j}.
$$

At $z=0$ the conditions are $1+r=A+B$ and $k_0(1-r)=k_1(A-B)$. Dividing the second by the first and writing $\rho=B/A$,

$$
\frac{1-r}{1+r}=\frac{k_1(1-\rho)}{k_0(1+\rho)} .
$$

Solving for $r$ and grouping the terms with and without $\rho$,

$$
r=\frac{(k_0-k_1)+\rho\,(k_0+k_1)}{(k_0+k_1)+\rho\,(k_0-k_1)}
=\frac{r_{01}+r_{12}e^{2ik_1d}}{1+r_{01}r_{12}e^{2ik_1d}} .
$$

As a test, the wave equation was integrated numerically through the film at $0.35^\circ$, $0.50^\circ$, $0.80^\circ$ and $1.10^\circ$. The reflectivity $|r|^2$ agreed with this formula to a relative difference of $5\times10^{-10}$.

Now neglect absorption and stay above $\theta_c$. Copper has the largest $\delta$ of the three media, so $k_1<k_0$ and $k_1<k_2$. Therefore $r_{01}=p>0$ and $r_{12}=-q<0$. With the phase $\varphi=2k_1d$,

$$
R=|r|^2=\frac{p^2+q^2-u}{1+p^2q^2-u},\qquad u=2pq\cos\varphi .
$$

Differentiating at fixed $p$ and $q$,

$$
\frac{dR}{du}=\frac{-(1+p^2q^2-u)+(p^2+q^2-u)}{(1+p^2q^2-u)^2}
=-\frac{(1-p^2)(1-q^2)}{(1+p^2q^2-u)^2}<0 .
$$

The reflectivity is lowest where $\cos\varphi=1$, that is, at $\varphi=2\pi m$ with integer $m$. Since $\varphi=(4\pi d/\lambda)\sqrt{\sin^2\theta-2\delta}$, the minima satisfy

$$
2d\sqrt{\sin^2\theta_m-2\delta}=m\lambda ,
$$

and squaring gives

$$
\boxed{\;\sin^2\theta_m=\sin^2\theta_c+\left(\frac{\lambda}{2d}\right)^2m^2\;}
$$

A plot of $\sin^2\theta_m$ against $m^2$ is a straight line. Its slope gives the thickness and its intercept the critical angle, so $\delta$ need not be known beforehand.

If the base is denser than the film, $r_{12}$ is positive above the critical angle of the base. The sign of $u$ changes, and the minima move to $m=\tfrac12,\tfrac32,\ldots$ This was tested with a thick base of $\delta=4.0\times10^{-5}$ and $\beta=5\times10^{-7}$: between $0.7^\circ$ and $1.18^\circ$, the minima lay within 0.0033 of a half-integer order.

## Finding the order of the first minimum

Suppose every order is labelled too high by $\varepsilon$, so that the label is $m'=m+\varepsilon$. Then

$$
\sin^2\theta=\left[\sin^2\theta_c+\left(\frac{\lambda}{2d}\right)^2\varepsilon^2\right]
-2\varepsilon\left(\frac{\lambda}{2d}\right)^2m'
+\left(\frac{\lambda}{2d}\right)^2m'^2 .
$$

The term linear in $m'$ bends the plot against $m'^2$, and a straight line cannot remove it. Fits with different first orders give:

| First order | $d$ (nm) | $10^5\times$ intercept | rms residual (deg) |
|---|---|---|---|
| 2 | 46.69 | 6.37 | 0.0069 |
| 2.5 | 48.38 | 5.60 | 0.0032 |
| 3 | 50.03 | 4.82 | 0.0002 |
| 3.5 | 51.63 | 4.03 | 0.0028 |
| 4 | 53.18 | 3.23 | 0.0053 |

The first minimum has order 3. An error of one order would change the thickness by more than 3 nm, so this step cannot be skipped, although the refraction correction of about 11 nm is larger. The half-integer rows are already excluded by the sign argument. That helps when the angles are noisy, because their residuals of about $0.003^\circ$ are not far above reading errors of $0.002^\circ$.

## Thickness and critical angle

Set $x=m^2$ and $y=10^5\sin^2\theta_m$:

| $m$ | $x$ | $y$ |
|---|---|---|
| 3 | 9 | 6.9599 |
| 4 | 16 | 8.6212 |
| 5 | 25 | 10.7476 |
| 6 | 36 | 13.3491 |
| 7 | 49 | 16.4553 |
| 8 | 64 | 19.9846 |
| 9 | 81 | 24.0185 |
| 10 | 100 | 28.5407 |
| 11 | 121 | 33.5164 |
| 12 | 144 | 38.9604 |

The means are $\bar x=64.5$ and $\bar y=20.1154$. The least-squares sums are $\sum(x-\bar x)^2=19090.5$ and $\sum(x-\bar x)(y-\bar y)=4526.1$. Restoring the factor $10^{-5}$,

$$
\left(\frac{\lambda}{2d}\right)^2=\frac{4526.1}{19090.5}\times10^{-5}=2.3709\times10^{-6},
$$

$$
d=\frac{0.15406\ \text{nm}}{2\sqrt{2.3709\times10^{-6}}}=50.03\ \text{nm}=500.3\ \text{Å}.
$$

The intercept is $(20.1154-64.5\times0.23709)\times10^{-5}=4.823\times10^{-5}$, so

$$
\theta_c=\arcsin\sqrt{4.823\times10^{-5}}=0.398^\circ .
$$

The model film was 50.0 nm thick, with $\delta=2.40\times10^{-5}$ and a critical angle of $0.397^\circ$. The uncorrected result of 60.8 nm was 22% above the true thickness.

Two minima are enough for a quick estimate once their orders are known. Subtracting their two fringe equations removes $\theta_c$:

$$
d=\frac\lambda2\sqrt{\frac{12^2-3^2}{\sin^2\theta_{12}-\sin^2\theta_3}}
=0.07703\ \text{nm}\times\sqrt{\frac{135}{32.0005\times10^{-5}}}=50.03\ \text{nm}.
$$

If $\delta$ is known, there is a cross-check that assumes no order. The quantity $\sqrt{\sin^2\theta-2\delta}=m\lambda/2d$ is linear in the fringe count, starting from zero at the first observed minimum. Its slope gives 50.09 nm, and its starting value divided by its slope gives a first order of 3.02. This also confirms the integer rule.

## How wrong the uncorrected spacing is

Treat $m$ as continuous and differentiate the boxed equation:

$$
2\sin\theta\,\frac{d\sin\theta}{dm}=2m\left(\frac{\lambda}{2d}\right)^2
=2\,\frac{\lambda}{2d}\sqrt{\sin^2\theta-\sin^2\theta_c}.
$$

The tempting formula identifies $d\sin\theta/dm$ with $\lambda/2d_{\rm app}$. Hence

$$
d_{\rm app}=d\,\frac{\sin\theta}{\sqrt{\sin^2\theta-\sin^2\theta_c}} .
$$

Evaluated midway between the minima, this predicts 81.0 nm for the first pair and 53.7 nm for the last. The rounded data gave 81.7 and 53.8 nm. For the first pair, the difference comes mostly from replacing a finite difference by a derivative, since the unrounded minima also give 81.7 nm. For the last pair it comes mostly from rounding the angles: the unrounded minima give 53.7 nm.

The apparent thickness exceeds the true one. In this continuous formula it diverges at the critical angle, while the finite spacing of real minima gives a large but finite value. Far above it, the relative error tends to $\sin^2\theta_c/(2\sin^2\theta)$. To bring this below 1% requires $\sin\theta>7.1\sin\theta_c$, or about $2.8^\circ$ for this copper. Discarding the first few fringes is therefore a poor substitute for the correction.

## Limits of the straight line

The derivation held $p$ and $q$ fixed and neglected absorption. The resulting error can be measured by the order defect, $2d\sqrt{\sin^2\theta_m-2\delta}/\lambda-m$, evaluated with the true $d$ and $\delta$ at the unrounded minima. It falls from 0.0065 at $m=3$ to 0.0011 at $m=12$. With absorption removed from film and base, it stays at or below 0.0006. Absorption thus causes most of the defect at low order.

It does not do so mainly through the real part of $k_1$. With $X=\sin^2\theta-2\delta$,

$$
\operatorname{Re}\sqrt{X+2i\beta}\approx\sqrt X\left(1+\frac{\beta^2}{2X^2}\right).
$$

For $\beta=5.5\times10^{-7}$ this is a relative change of $3\times10^{-4}$ at the first minimum. It amounts to 0.001 of an order, and it lowers the defect. The larger, positive part comes mostly from the damping of the wave in the film. The complex values of $r_{01}$ and $r_{12}$ add little. The effect on the thickness is small, since a fit to the unrounded minima returns 50.002 nm.

Reading errors matter more. The fitted slope is $a=\sum_i w_i\sin^2\theta_i$, with $w_i=(x_i-\bar x)/\sum_j(x_j-\bar x)^2$. An independent error $\sigma_\theta$, in radians, changes $\sin^2\theta_i$ by $\sin2\theta_i\,\sigma_\theta$. Since $d\propto a^{-1/2}$,

$$
\sigma_a^2=\sum_i\left(w_i\sin2\theta_i\,\sigma_\theta\right)^2,\qquad
\frac{\sigma_d}{d}=\frac{\sigma_a}{2a}.
$$

For $\sigma_\theta=0.002^\circ$ this gives 0.08 nm. A test with 20,000 sets of randomly disturbed angles gave the same value to that precision.

## The model beside a real wafer

A copper seed layer some tens of nanometres thick is a realistic case, and the optical constants used here are rough typical values. The weakest assumption is the single layer, because real copper usually carries an oxide and often sits on a barrier metal. Each change below was made alone, and the new minima were analysed as if the sample were one copper film.

| Change | Shift of fitted $d$ (nm) |
|---|---|
| Roughness, 1.0 nm top and 0.5 nm base (Névot–Croce factors) | $+0.01$ |
| Beam divergence, $0.02^\circ$ full width | $+0.02$ |
| Unseparated K$\alpha$ doublet | $-0.04$ |
| 100 nm SiO$_2$ below the copper | $-0.04$ |
| Angle offset of $+0.005^\circ$ | $-0.15$ |
| 2 nm copper(I) oxide on top | $+2.1$ |
| 3 nm tantalum barrier below | $+2.4$ |

The oxide adds about its full thickness to the fitted value, and the barrier adds most of its own. Both rows use first order 3 and the eleven minima that these thicker stacks show between $0.45^\circ$ and $1.18^\circ$. The oxide also weakens the test for the order: the residual at first order 3 rises to $0.0020^\circ$, and first order 3.5 fits better, with $0.0013^\circ$ and a shift of $+3.6$ nm. The residual alone then no longer identifies the order. The barrier does not produce the half-integer orders of a thick dense base: among integer first orders the fit selects 3, and its residual is only $0.0008^\circ$, well below the roughly $0.003^\circ$ that an error of half an order caused in the earlier table. With reading errors of $0.002^\circ$, the straightness of the line would give no warning that the thickness is 2.4 nm too large. The fitted critical angle drops to $0.392^\circ$, but this is a hint only if the value for the copper is already known. For such a stack, the full curve should be fitted with a multilayer model.

Thick plated copper sets another limit. At $d=1\ \mu$m, the fringe spacing is at most about $\lambda/2d=7.7\times10^{-5}$ rad, or $0.004^\circ$. A beam with a divergence of $0.02^\circ$ would average over several fringes and all but erase the minima. Absorption sets a separate limit that better collimation does not remove: with the $\beta$ used here and a perfectly parallel beam, no minima appear below about $0.6^\circ$, and the contrast $(R_{\max}-R_{\min})/(R_{\max}+R_{\min})$ is only about 4% at $0.8^\circ$ and 12% at $1.1^\circ$. The detailed values for the 50 nm film are in the numerical output below.

## Computed results

```
wavelength 0.15406 nm; true film thickness 50.0 nm
copper delta 2.40e-05, beta 5.50e-07
silicon delta 7.60e-06, beta 1.70e-07
m, angle (deg), 1e5*sin^2, order defect, defect without absorption
  3   0.478    6.9599    0.0065    0.0003
  4   0.532    8.6212    0.0044    0.0004
  5   0.594   10.7476    0.0033    0.0005
  6   0.662   13.3491    0.0026    0.0006
  7   0.735   16.4553    0.0022    0.0006
  8   0.810   19.9846    0.0018    0.0006
  9   0.888   24.0185    0.0016    0.0006
 10   0.968   28.5407    0.0014    0.0005
 11   1.049   33.5164    0.0012    0.0005
 12   1.131   38.9604    0.0011    0.0005
trial first order, thickness (nm), 1e5*intercept, rms residual (deg)
 2.0   46.686    6.3677   0.00685
 2.5   48.382    5.6033   0.00315
 3.0   50.027    4.8233   0.00018
 3.5   51.626    4.0304   0.00283
 4.0   53.181    3.2266   0.00528
slope of chosen line 2.37087e-06 (no unit)
fitted thickness 50.027 nm = 500.27 angstrom
fitted critical angle 0.3979 deg
input critical angle 0.3970 deg
fit to unrounded minima 50.0019 nm
thickness from first and last minima 50.032 nm
known delta: thickness 50.094 nm, first order 3.018
uncorrected thickness, first pair 81.73 nm
refraction prediction for first pair 81.01 nm
uncorrected thickness, last pair 53.83 nm
refraction prediction for last pair 53.69 nm
uncorrected thickness, whole range 60.84 nm
angle error 0.002 deg gives 0.084 nm (random trials 0.083 nm)
absorption: relative change of Re k1 at first minimum 3.28e-04
denser base: largest distance from half-integer order 0.0033
wave-equation check: largest relative difference 5.0e-10
neglected effect: thickness shift (nm), chosen order, rms (deg), minima
roughness 1.0 nm top, 0.5 nm base: +0.007, 3, 0.00002, 10
beam divergence 0.02 deg FWHM: +0.018, 3, 0.00017, 10
K-alpha doublet, weights 2:1: -0.041, 3, 0.00001, 10
angle offset +0.005 deg: -0.154, 3, 0.00017, 10
2 nm copper(I) oxide on top: +2.061, 3, 0.00198, 11
100 nm SiO2 under the film: -0.035, 3, 0.00031, 10
3 nm tantalum barrier: +2.446, 3, 0.00080, 11
polarization: relative change of surface amplitude 7.3e-04
```
